# A 4H-SiC defect level in 3C-SiC: estimate and first correction: verification in Python

```python
"""Does a level 0.6 eV below the 4H-SiC conduction edge stay in the 3C-SiC gap?

Result under test: depth_3C = depth_4H - (gap_4H - gap_3C) + offset,
where depth is measured downward from the conduction edge and
offset = valence edge of 3C minus valence edge of 4H (zero if aligned).
A negative depth puts the level, before band coupling, above the
conduction edge.
Also tested: loss of the bound state, decay rate, band filling and
the hydrogenic state left by a positive defect.
Energies are in eV unless a name says otherwise. Material inputs are rough.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

EV = const.e
HBAR_EV_FS = const.hbar / EV * 1e15
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]

gap_4h, gap_3c, depth_4h = 3.26, 2.36, 0.60
temperature = 300.0
kt = const.k * temperature / EV
valleys = 3
mass_long, mass_trans = 0.68, 0.25
mass_3c = (mass_long * mass_trans**2) ** (1 / 3)
mass_4h = 0.39
permittivity = 9.7
density_example = 1e16  # electrons per cm^3
gamma, band_width = 0.05, 3.0


def depth_in_3c(depth, offset=0.0):
    return depth - (gap_4h - gap_3c) + offset


# Level position from stable charge states, on one absolute energy scale.
def swept_depth(depth, offset, electrons):
    """Return depth at the charge change, or None if none occurs in the gap."""
    absolute_level = gap_4h - depth  # zero is the 4H valence edge
    fermi = np.linspace(offset, offset + gap_3c, 20001)
    grand = [np.zeros_like(fermi)]
    if electrons == 1:
        grand.append(absolute_level - fermi)
    else:
        grand.append(absolute_level + 0.1 - fermi)  # unstable middle state
        grand.append(2 * absolute_level - 2 * fermi)
    stable = np.argmin(np.array(grand), axis=0)
    changes = np.flatnonzero(np.diff(stable))
    if len(changes) == 0:
        return None
    return offset + gap_3c - fermi[changes[0]]


for electrons in (1, 2):
    for depth in (0.2, 0.6, 0.85, 0.97, 1.5, 2.8):
        for offset in (-0.13, 0.0, 0.13):
            predicted = depth_in_3c(depth, offset)
            found = swept_depth(depth, offset, electrons)
            assert (found is not None) == (0 < predicted < gap_3c)
            if found is not None:
                assert abs(found - predicted) < 3e-4  # sweep spacing

depth_3c = depth_in_3c(depth_4h)
height = -depth_3c
assert height > 0
assert swept_depth(depth_4h, 0.0, 1) is None


# One orbital coupled to a band with a square-root edge at zero energy.
def solve_orbital(bare, width, count):
    x = (np.arange(count) + 0.5) / count
    energy = band_width * x**2
    energy_step = 2 * band_width * x / count
    spectral = width / (2 * np.pi) * np.sqrt(energy / height)
    matrix = np.zeros((count + 1, count + 1))
    matrix[0, 0] = bare
    matrix[np.arange(1, count + 1), np.arange(1, count + 1)] = energy
    matrix[0, 1:] = matrix[1:, 0] = np.sqrt(spectral * energy_step)
    values, vectors = eigh(matrix)
    return values, vectors[0] ** 2


critical_width = np.pi * height * np.sqrt(height / band_width)
push_down = gamma / np.pi * np.sqrt(band_width / height)
low, _ = solve_orbital(height, 0.95 * critical_width, 600)
high, _ = solve_orbital(height, 1.05 * critical_width, 600)
assert low[0] > 0 and high[0] < -1e-4

values, weights = solve_orbital(height, gamma, 1200)
_, weights_coarse = solve_orbital(height, gamma, 600)
assert values[0] > 0
assert 0.45 < weights.max() / weights_coarse.max() < 0.55


def resonance_balance(energy):
    root_w, root_e = np.sqrt(band_width), np.sqrt(energy)
    log_term = root_e * np.log((root_w + root_e) / (root_w - root_e))
    shift = gamma / (2 * np.pi * np.sqrt(height)) * (log_term - 2 * root_w)
    return energy - height - shift


resonance = brentq(resonance_balance, 0.01, 1.0)
decay_width = gamma * np.sqrt(resonance / height)
lifetime_fs = HBAR_EV_FS / decay_width


def survival(time_fs):
    phase = np.exp(-1j * values * time_fs / HBAR_EV_FS)
    return abs(np.sum(weights * phase)) ** 2


t_one, t_two = HBAR_EV_FS / gamma, 2 * HBAR_EV_FS / gamma
measured_width = (np.log(survival(t_one) / survival(t_two))
                  * HBAR_EV_FS / (t_two - t_one))
# The finite distance to the band edge makes decay slightly nonexponential.
assert abs(measured_width / decay_width - 1) < 0.05

bound_values, bound_weights = solve_orbital(-depth_4h, gamma, 600)
assert bound_values[0] < 0 and bound_weights[0] > 0.9


# Carrier density from the Fermi integral; energies start at the band edge.
def density_cm3(fermi, mass):
    factor = (2 * mass * const.m_e * EV / const.hbar**2) ** 1.5
    top = np.sqrt(max(fermi, 0) + 40 * kt)
    integral = quad(lambda u: 2 * u * u * expit((fermi - u * u) / kt),
                    0, top, epsabs=0, epsrel=1e-9, limit=200)[0]
    return valleys * factor * integral / (2 * np.pi**2) * 1e-6


def fermi_from_density(density, mass):
    return brentq(lambda f: np.log(density_cm3(f, mass) / density), -1, 1)


def occupation(level, fermi):
    filled = 2 * np.exp(-(level - fermi) / kt)  # two spin states
    return filled / (1 + filled)


wave_cubed = (2 * mass_3c * const.m_e * height * EV / const.hbar**2) ** 1.5
fill_density = valleys * wave_cubed / (3 * np.pi**2) * 1e-6
fill_density_warm = density_cm3(height, mass_3c)
assert abs(fill_density_warm / fill_density - 1) < 0.02  # thermal correction

fermi_4h = fermi_from_density(density_example, mass_4h)
fermi_3c = fermi_from_density(density_example, mass_3c)
occupied_4h = occupation(-depth_4h, fermi_4h)
occupied_3c = occupation(height, fermi_3c)
assert occupied_4h > 0.99 and occupied_3c < 1e-4


# Hydrogenic binding, formula against a radial grid in atomic units.
def binding_formula(mass):
    return HARTREE_EV / 2 * mass / permittivity**2


def binding_grid(mass):
    step = 0.5
    radius = step * np.arange(1, 2001)
    diagonal = 1 / (mass * step**2) - 1 / (permittivity * radius)
    side = np.full(len(radius) - 1, -0.5 / (mass * step**2))
    lowest = eigh_tridiagonal(diagonal, side, eigvals_only=True,
                              select="i", select_range=(0, 0))[0]
    return -lowest * HARTREE_EV


for mass in (mass_trans, mass_long):
    assert abs(binding_grid(mass) / binding_formula(mass) - 1) < 2e-3

# Rough allowances, compared with the distance from the band edge.
gap_slope, temperature_change = 3e-4, 300.0
thermal_shift = gap_slope * temperature_change
allowances = {
    "valence-edge offset": 0.10,
    "gap-difference error": 0.05,
    "defect-level change": 0.10,
    "temperature shift": thermal_shift,
    "band-coupling push": push_down,
}
errors = np.array(list(allowances.values()))
linear_sum = errors.sum()
quadrature_sum = np.sqrt(np.sum(errors**2))
assert errors.max() < height

print(f"4H gap, rough input: {gap_4h:.2f} eV")
print(f"3C gap, rough input: {gap_3c:.2f} eV")
print(f"Gap difference = break-even 4H depth: {gap_4h-gap_3c:.2f} eV")
print(f"Level depth in 4H: {depth_4h:.2f} eV")
print(f"Level above common valence edge: {gap_4h-depth_4h:.2f} eV")
print(f"Signed depth in 3C: {depth_3c:.2f} eV")
print(f"Height above 3C conduction edge: {height:.2f} eV")
print(f"Valence offset needed to reach edge: {height:.2f} eV")
print(f"Model coupling width: {gamma:.3f} eV")
print(f"Model band width: {band_width:.1f} eV")
print(f"Critical coupling width: {critical_width:.3f} eV")
print(f"Shifted resonance above edge: {resonance:.3f} eV")
print(f"Decay width, formula: {decay_width:.4f} eV")
print(f"Decay width, diagonalization, estimate from two times: {measured_width:.4f} eV")
print(f"Resonance lifetime: {lifetime_fs:.1f} fs")
print(f"Orbital weight of bound state in 4H: {bound_weights[0]:.3f}")
print(f"Temperature: {temperature:.0f} K; kT: {kt:.4f} eV")
print(f"Example electron density: {density_example:.1e} cm^-3")
print(f"Conduction valleys in each host: {valleys}")
print(f"3C longitudinal mass: {mass_long:.2f} m_e")
print(f"3C transverse mass: {mass_trans:.2f} m_e")
print(f"3C density mass per valley: {mass_3c:.3f} m_e")
print(f"4H density mass per valley: {mass_4h:.2f} m_e")
print(f"Fermi energy from 4H edge: {fermi_4h:.3f} eV")
print(f"Fermi energy from 3C edge: {fermi_3c:.3f} eV")
print(f"Empty fraction in 4H, level rather than orbital: {1-occupied_4h:.1e}")
print(f"Filled fraction in 3C, sharp level without broadening: {occupied_3c:.1e}")
print(f"3C density to reach level, 0 K: {fill_density:.2e} cm^-3")
print(f"3C density to reach level, 300 K: {fill_density_warm:.2e} cm^-3")
print(f"Relative permittivity: {permittivity:.1f}")
print(f"Shallow binding, lower: {1000*binding_formula(mass_trans):.0f} meV")
print(f"Shallow binding, upper: {1000*binding_formula(mass_long):.0f} meV")
print(f"Gap slope size, rough: {1000*gap_slope:.1f} meV/K")
print(f"Temperature change considered: {temperature_change:.0f} K")
print(f"Height after heating: {height+thermal_shift:.2f} eV")
print(f"Height after cooling, lower bound: {height-thermal_shift:.2f} eV")
for name, size in allowances.items():
    print(f"Allowance, {name}: {size:.3f} eV")
print(f"Allowances in quadrature: {quadrature_sum:.2f} eV")
print(f"Allowances added linearly: {linear_sum:.2f} eV")
print(f"Margin after quadrature sum (too large, as push has known sign): {height-quadrature_sum:.2f} eV")
print(f"Margin after linear sum: {height-linear_sum:.2f} eV")
print("finished without a failed check")
```

It prints:

```
4H gap, rough input: 3.26 eV
3C gap, rough input: 2.36 eV
Gap difference = break-even 4H depth: 0.90 eV
Level depth in 4H: 0.60 eV
Level above common valence edge: 2.66 eV
Signed depth in 3C: -0.30 eV
Height above 3C conduction edge: 0.30 eV
Valence offset needed to reach edge: 0.30 eV
Model coupling width: 0.050 eV
Model band width: 3.0 eV
Critical coupling width: 0.298 eV
Shifted resonance above edge: 0.254 eV
Decay width, formula: 0.0460 eV
Decay width, diagonalization, estimate from two times: 0.0465 eV
Resonance lifetime: 14.3 fs
Orbital weight of bound state in 4H: 0.986
Temperature: 300 K; kT: 0.0259 eV
Example electron density: 1.0e+16 cm^-3
Conduction valleys in each host: 3
3C longitudinal mass: 0.68 m_e
3C transverse mass: 0.25 m_e
3C density mass per valley: 0.349 m_e
4H density mass per valley: 0.39 m_e
Fermi energy from 4H edge: -0.194 eV
Fermi energy from 3C edge: -0.190 eV
Empty fraction in 4H, level rather than orbital: 7.6e-08
Filled fraction in 3C, sharp level without broadening: 1.2e-08
3C density to reach level, 0 K: 4.62e+20 cm^-3
3C density to reach level, 300 K: 4.66e+20 cm^-3
Relative permittivity: 9.7
Shallow binding, lower: 36 meV
Shallow binding, upper: 98 meV
Gap slope size, rough: 0.3 meV/K
Temperature change considered: 300 K
Height after heating: 0.39 eV
Height after cooling, lower bound: 0.21 eV
Allowance, valence-edge offset: 0.100 eV
Allowance, gap-difference error: 0.050 eV
Allowance, defect-level change: 0.100 eV
Allowance, temperature shift: 0.090 eV
Allowance, band-coupling push: 0.050 eV
Allowances in quadrature: 0.18 eV
Allowances added linearly: 0.39 eV
Margin after quadrature sum (too large, as push has known sign): 0.12 eV
Margin after linear sum: -0.09 eV
finished without a failed check
```
